# Finite-Difference Error of the Marzari-Vanderbilt Spread for a Gaussian Wannier Density: verification in Python

```python
# Result under test: for a Gaussian Wannier density of variance sigma^2 in one
# dimension, the Marzari-Vanderbilt finite-difference spread on a k mesh of
# spacing b is too small by the relative amount sigma^2 b^2 / 2 (leading order).
# Symbols: a = period, n = number of k points, b = 2 pi/(n a),
# u_k = periodic part of the Bloch state, M = <u_k|u_(k+-b)>,
# kappa4 = fourth cumulant of the density, s = well depth / recoil energy.
# Lengths are in nm, energies in eV.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

a = 0.54          # rough cubic edge of silicon
sigma = 0.08      # rough width per axis of a silicon bond orbital
center = 0.10     # off-origin centre, so that the phases are tested too
P = 64            # grid points per cell
h = a / P
x_cell = np.arange(P) * h
h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18    # hbar^2/2m in eV nm^2
recoil = h2m * (np.pi / a)**2


def gaussian_u(k):
    """Periodic part of the normalized Bloch sum of Gaussian orbitals."""
    psi = np.zeros(P, complex)
    for R in range(-7, 9):
        psi += np.exp(1j*k*R*a - (x_cell - R*a - center)**2 / (4*sigma**2))
    return np.exp(-1j*k*x_cell) * psi / np.sqrt(h*np.sum(abs(psi)**2))


G_index = np.arange(-30, 31)
waves = np.exp(2j*np.pi*np.outer(x_cell, G_index)/a)


def cosine_u(depth):
    """Lowest band of depth*sin^2(pi x/a), gauge with psi_k(0) > 0."""
    off = -depth/4 * np.ones(len(G_index) - 1)

    def u(k):
        kinetic = h2m * (k + 2*np.pi*G_index/a)**2
        H = np.diag(kinetic + depth/2) + np.diag(off, 1) + np.diag(off, -1)
        c = np.linalg.eigh(H)[1][:, 0]
        return waves @ (c*np.sign(c.sum())) / np.sqrt(a)
    return u


def mv_spread(u, n):
    """Full Marzari-Vanderbilt centre and spread, and the mean of |M|^2."""
    b = 2*np.pi/(n*a)
    us = [u(j*b) for j in range(-1, n + 1)]
    weight = 1/(2*b*b)
    r1 = r2 = m2 = 0.0
    for j in range(1, n + 1):
        for sign in (1, -1):
            M = h*np.vdot(us[j], us[j + sign])
            phase = np.angle(M)
            r1 -= weight*sign*b*phase/n
            r2 += weight*(1 - abs(M)**2 + phase**2)/n
            m2 += abs(M)**2/(2*n)
    return r1, r2 - r1*r1, m2


def wannier(u, n=32):
    """Real-space Wannier function on a supercell of n periods."""
    i = np.arange(-n*P//2, n*P//2)
    x = i*h
    w = np.zeros(len(i), complex)
    for j in range(n):
        k = 2*np.pi*j/(n*a)
        w += np.exp(1j*k*x)*u(k)[i % P]/n
    return x, w


def moments(x, w):
    rho = h*abs(w)**2
    mean = np.sum(rho*x)
    var = np.sum(rho*(x - mean)**2)
    kappa4 = np.sum(rho*(x - mean)**4) - 3*var**2
    return np.sum(rho), mean, var, kappa4


def correction_parts(x, w):
    """Relative corrections to sigma^2 b^2/2: shape, and off-site x^2."""
    _, mean, var, kappa4 = moments(x, w)
    offsite = sum(2*abs(h*np.vdot(np.roll(w, R*P), (x - mean)**2*w))**2
                  for R in range(1, 9))
    return kappa4/(6*var**2), offsite/(2*var**2)


def closed_error(t):
    return 1 + np.expm1(-t)/t


# Isolated Gaussian: density Fourier transform by quadrature, order of error
xq = np.linspace(-12*sigma, 12*sigma, 2401)
rho_q = np.exp(-xq**2/(2*sigma**2))/np.sqrt(2*np.pi*sigma**2)


def isolated_error(b):
    F = np.sum(rho_q*np.exp(-1j*b*xq))*(xq[1] - xq[0])
    return 1 - (1 - abs(F)**2)/(b*b*sigma**2)


b_small = 0.5
err1, err2 = isolated_error(b_small), isolated_error(b_small/2)
assert abs(err1/(sigma**2*b_small**2/2) - 1) < 2e-3
assert abs(err1/err2 - 4) < 0.01
for b in (1.0, 3.0, 6.0):
    t = (sigma*b)**2
    assert abs(isolated_error(b) - closed_error(t)) < 1e-9
    assert t/2 - t*t/6 < isolated_error(b) < t/2

# Lattice of Gaussians, true variance from the real-space Wannier function
xg, wg = wannier(gaussian_u)
norm, mean_g, var_g, _ = moments(xg, wg)
assert abs(norm - 1) < 1e-10 and abs(mean_g - center) < 1e-8
assert abs(h*np.vdot(np.roll(wg, P), wg)) < 1e-10
g0 = np.exp(-(xg - center)**2/(4*sigma**2))
neighbour = np.sum(g0*np.roll(g0, P))/np.sum(g0*g0)
assert abs(neighbour/np.exp(-a*a/(8*sigma**2)) - 1) < 1e-6

# Cosine wells with the depth tuned to the same variance
depth = brentq(lambda v: moments(*wannier(cosine_u(v)))[2] - sigma**2,
               3.0, 30.0, xtol=1e-10)
uc = cosine_u(depth)
xc, wc = wannier(uc)
var_c = moments(xc, wc)[2]
shape_c, offsite_c = correction_parts(xc, wc)
b40 = 2*np.pi/(40*a)
measured_c = (1 - mv_spread(uc, 40)[1]/var_c)/(var_c*b40**2/2)
assert abs(measured_c/(1 + shape_c + offsite_c) - 1) < 0.01
x_offsite = abs(h*np.vdot(np.roll(wc, P), xc*wc))
assert x_offsite < 1e-8
b8 = 2*np.pi/(8*a)
parseval = sum(abs(h*np.vdot(np.roll(wc, R*P), np.exp(-1j*b8*xc)*wc))**2
               for R in range(-8, 9))
assert abs(parseval - mv_spread(uc, 8)[2]) < 1e-7

# Deep wells: the factor tends to one as 1 + 1/(12 sqrt(s))
deep = 1000*depth
ud = cosine_u(deep)
xd, wd = wannier(ud)
var_d = moments(xd, wd)[2]
excess_d = sum(correction_parts(xd, wd))
excess_law = 1/(12*np.sqrt(deep/recoil))
assert abs(excess_d/excess_law - 1) < 0.10
measured_d = (1 - mv_spread(ud, 40)[1]/var_d)/(var_d*b40**2/2)
assert abs(measured_d - 1 - excess_d) < 0.01

# Three dimensions: fcc mesh with eight neighbours, density on a 3D grid
signs = np.array(list(itertools.product((1, -1), repeat=3)), float)
axis = np.ones(3)/np.sqrt(3)
line = np.linspace(-7.5*sigma, 7.5*sigma, 45)
points = np.array(np.meshgrid(line, line, line)).reshape(3, -1).T


def fcc_error(n, ratio):
    """Relative error by quadrature and its leading term; ratio = par/perp."""
    perp = 3*sigma**2/(2 + ratio)
    C = perp*(np.eye(3) + (ratio - 1)*np.outer(axis, axis))
    rho = np.exp(-0.5*np.sum((points @ np.linalg.inv(C))*points, axis=1))
    rho /= rho.sum()
    bs = 2*np.pi/(n*a)*signs
    weight = 3/(8*np.sum(bs[0]**2))
    assert np.allclose(weight*bs.T @ bs, np.eye(3))
    spread = sum(weight*(1 - abs(np.sum(rho*np.exp(-1j*(points @ b))))**2)
                 for b in bs)
    true = np.sum(rho*np.sum(points**2, axis=1))
    lead = sum(weight*(b @ C @ b)**2/2 for b in bs)/np.trace(C)
    return 1 - spread/true, lead


for ratio in (1.0, 2.0):
    value, lead = fcc_error(40, ratio)
    assert abs(value/lead - 1) < 0.01
b3 = np.sqrt(3)*2*np.pi/(40*a)
assert abs(fcc_error(40, 1.0)[0]/(sigma**2*b3**2/2) - 1) < 0.01

print(f"period a = {a:.2f} nm, width sigma = {sigma:.2f} nm")
print(f"sigma^2 = {sigma**2:.6f} nm^2 = {100*sigma**2:.4f} angstrom^2")
print(f"three-axis spread 3 sigma^2 = {300*sigma**2:.2f} angstrom^2")
print(f"neighbour overlap of Gaussians = {neighbour:.5f}")
print(f"true variance, orthogonalized chain = {var_g:.7f} nm^2")
print("Relative underestimate in percent:")
print("n | b (1/nm) | t=sigma^2 b^2 | t/2 | closed | Gaussian chain"
      " | cosine chain | fcc 3D")
spreads = {}
for n in (4, 6, 8, 12, 16):
    b = 2*np.pi/(n*a)
    t = (sigma*b)**2
    r1, spreads[n], _ = mv_spread(gaussian_u, n)
    err_g = 1 - spreads[n]/var_g
    err_c = 1 - mv_spread(uc, n)[1]/var_c
    assert abs(r1 - center) < 1e-3
    assert abs(err_g/closed_error(t) - 1) < 0.02
    print(f"{n:2d} | {b:.4f} | {t:.5f} | {50*t:.4f} | "
          f"{100*closed_error(t):.4f} | {100*err_g:.4f} | "
          f"{100*err_c:.4f} | {100*fcc_error(n, 1.0)[0]:.4f}")

b4 = 2*np.pi/(4*a)
inverted = -np.log(1 - b4**2*spreads[4])/b4**2
extrapolated = (4*spreads[8] - spreads[4])/3
raw4 = abs(spreads[4]/var_g - 1)
assert abs(inverted/var_g - 1) < raw4/20
assert abs(extrapolated/var_g - 1) < raw4/20
print(f"finite-difference spread, n=4: {spreads[4]:.7f} nm^2")
print(f"finite-difference spread, n=8: {spreads[8]:.7f} nm^2")
print(f"logarithmic inversion, n=4: {inverted:.7f} nm^2, "
      f"relative error {100*(inverted/var_g - 1):+.4f} %")
print(f"extrapolation from n=4 and 8: {extrapolated:.7f} nm^2, "
      f"relative error {100*(extrapolated/var_g - 1):+.4f} %")

target = 0.01
estimate_1d = 2*np.pi*sigma/(a*np.sqrt(2*target))
estimate_3d = np.sqrt(3)*estimate_1d
found_1d = next(n for n in range(3, 40)
                if 1 - mv_spread(gaussian_u, n)[1]/var_g < target)
found_3d = next(n for n in range(3, 40) if fcc_error(n, 1.0)[0] < target)
assert found_1d == int(np.ceil(estimate_1d))
assert found_3d == int(np.ceil(estimate_3d))
print(f"mesh for 1 % error, chain: estimate {estimate_1d:.2f}, "
      f"smallest n found {found_1d}")
print(f"mesh for 1 % error, fcc: estimate {estimate_3d:.2f}, "
      f"smallest n found {found_3d} per axis")

print(f"cosine well: depth {depth:.3f} eV, recoil energy {recoil:.4f} eV, "
      f"s = {depth/recoil:.3f}")
print(f"cosine well: shape correction kappa4/(6 sigma^4) = {shape_c:+.4f}")
print(f"cosine well: off-site x^2 correction = {offsite_c:+.4f}")
print(f"cosine well: error / (sigma^2 b^2/2), predicted "
      f"{1 + shape_c + offsite_c:.4f}, measured at n=40 {measured_c:.4f}")
print(f"well 1000 times deeper: s = {deep/recoil:.0f}, excess over one "
      f"{excess_d:.6f}, law 1/(12 sqrt(s)) {excess_law:.6f}")
iso8, aniso8 = fcc_error(8, 1.0)[0], fcc_error(8, 2.0)[0]
lead_ratio = fcc_error(8, 2.0)[1]/fcc_error(8, 1.0)[1]
print(f"fcc n=8: isotropic error {100*iso8:.4f} %, "
      f"bond variance ratio 2: {100*aniso8:.4f} %")
print(f"fcc: leading error ratio, anisotropic/isotropic = {lead_ratio:.4f}")
print("success")
```

Printed output:

```
period a = 0.54 nm, width sigma = 0.08 nm
sigma^2 = 0.006400 nm^2 = 0.6400 angstrom^2
three-axis spread 3 sigma^2 = 1.92 angstrom^2
neighbour overlap of Gaussians = 0.00336
true variance, orthogonalized chain = 0.0064000 nm^2
Relative underestimate in percent:
n | b (1/nm) | t=sigma^2 b^2 | t/2 | closed | Gaussian chain | cosine chain | fcc 3D
 4 | 2.9089 | 0.05415 | 2.7077 | 2.6595 | 2.6663 | 3.0821 | 7.7005
 6 | 1.9393 | 0.02407 | 1.2034 | 1.1938 | 1.1971 | 1.3940 | 3.5249
 8 | 1.4544 | 0.01354 | 0.6769 | 0.6739 | 0.6758 | 0.7893 | 2.0036
12 | 0.9696 | 0.00602 | 0.3009 | 0.3003 | 0.3011 | 0.3524 | 0.8972
16 | 0.7272 | 0.00338 | 0.1692 | 0.1690 | 0.1695 | 0.1986 | 0.5060
finite-difference spread, n=4: 0.0062294 nm^2
finite-difference spread, n=8: 0.0063567 nm^2
logarithmic inversion, n=4: 0.0063995 nm^2, relative error -0.0072 %
extrapolation from n=4 and 8: 0.0063992 nm^2, relative error -0.0123 %
mesh for 1 % error, chain: estimate 6.58, smallest n found 7
mesh for 1 % error, fcc: estimate 11.40, smallest n found 12 per axis
cosine well: depth 11.375 eV, recoil energy 1.2895 eV, s = 8.821
cosine well: shape correction kappa4/(6 sigma^4) = +0.1410
cosine well: off-site x^2 correction = +0.0348
cosine well: error / (sigma^2 b^2/2), predicted 1.1759, measured at n=40 1.1755
well 1000 times deeper: s = 8821, excess over one 0.000903, law 1/(12 sqrt(s)) 0.000887
fcc n=8: isotropic error 2.0036 %, bond variance ratio 2: 2.1653 %
fcc: leading error ratio, anisotropic/isotropic = 1.0833
success
```
